\section*{Why Monotonic Misfit Fixes the Bending Sign of a Free Plate}

\section{What scaling and superposition fix}

A free plate fills $0<z<h$. A layer at height $z$, cut loose from its neighbours, would take the in-plane strain $e(z)$, equal in all in-plane directions. This stress-free strain is here called the misfit strain; a positive value means that the layer wants to be wider. Let $e$ change by $\Delta$ from bottom to top. The layers resist equal biaxial strain with a modulus $M(z)>0$, which for an isotropic layer is $M=E/(1-\nu)$, with $E$ Young's modulus and $\nu$ Poisson's ratio.

The curvature $\kappa$ has the dimension of an inverse length. In linear elasticity it is proportional to the misfit, and multiplying $M$ everywhere by one constant multiplies every internal force by that constant and leaves the shape alone. Therefore, for $\Delta\ne0$,
\begin{equation}
\kappa=\frac{\Delta}{h}\,C,
\end{equation}
where the pure number $C$ depends on the shapes of the two profiles, not on their scales.

Superposition says more. A uniform misfit changes the width of the plate without bending it. A varying misfit can be built from small steps, each raising $e$ by $de$ in all the material above some height $s$. If a unit step at $s$ produces the curvature $K(s)$, then
\begin{equation}
\kappa=\int_0^h K(s)\,e'(s)\,ds .
\label{eq:super}
\end{equation}
A finite jump $\delta$ at $s$ contributes $K(s)\delta$. The function $K$ depends on $M$, but its integral does not. When $e=gz$ with constant $g$, every layer can have its preferred strain in a plate of curvature $g$. There is then no stress, whatever $M$ is, so $\kappa=g$ and
\begin{equation}
\int_0^h K(s)\,ds=1 .
\label{eq:norm}
\end{equation}
The curvature is thus a weighted mean of the misfit slope. The question about its sign becomes a question about the weights: can a positive modulus profile make $K$ negative anywhere?

\section{The solvable plate}

Let the deflection $w$ be positive towards $+z$, and let $w''=-\kappa$. Positive $\kappa$ then means a dome, convex on the upper side. Properties vary with $z$ alone, deflections are small compared with $h$, and no load or clamp acts.

The plate could in principle bend differently in two directions. Let $a$ and $b$ be the strains along $x$ and $y$ minus the misfit, and $\gamma$ the shear strain. With shear modulus $G=E/[2(1+\nu)]$, the plane-stress energy density is
\begin{align}
\mathcal U&=\frac{E}{2(1-\nu^2)}(a^2+b^2+2\nu ab)+\frac{G\gamma^2}{2}\nonumber\\
&=\frac{M}{4}(a+b)^2+\frac{G}{2}\left[(a-b)^2+\gamma^2\right].
\end{align}
The second line follows from $a^2+b^2+2\nu ab=\frac{1+\nu}{2}(a+b)^2+\frac{1-\nu}{2}(a-b)^2$. The equal misfit cancels from $a-b$ and is absent from $\gamma$. Unequal strains, unequal curvatures and twist therefore cost energy and relieve nothing, so they vanish at the minimum. This holds even if $\nu$ varies with height. In-plane square symmetry gives the two bracketed terms different positive coefficients and leaves the conclusion unchanged.

The remaining strain is $\varepsilon_0+\kappa z$ in every in-plane direction, and the energy per area is
\begin{equation}
U=\int_0^h M(z)\left[\varepsilon_0+\kappa z-e(z)\right]^2dz .
\label{eq:energy}
\end{equation}
Constant $\varepsilon_0$ and $\kappa$ fit together across a small-deflection plate, so minimising each unit of area also minimises the whole. With the stress $\sigma=M(\varepsilon_0+\kappa z-e)$, the derivatives with respect to $\varepsilon_0$ and $\kappa$ give
\begin{equation}
\int_0^h\sigma\,dz=0,\qquad \int_0^h z\sigma\,dz=0 .
\label{eq:balance}
\end{equation}
These are zero net force and zero net moment.

The linear strain profile is also a three-dimensional elastic solution away from the edge. Take $u_r=r(\varepsilon_0+\kappa z)$ and $u_z=-\kappa r^2/2+q(z)$. The transverse shear strain is $\partial_zu_r+\partial_ru_z=r\kappa-\kappa r=0$, and $q$ can be chosen to make the normal stress $\sigma_{zz}$ vanish. The radial and hoop stresses are equal and independent of $r$, so radial equilibrium holds. The side face should carry no traction at any height, whereas this solution makes only the net force and net moment on it vanish. The correction is an edge effect.

\section{Why each step bends the plate the same way}

Write the modulus-weighted average of a function $f$ as
\begin{equation}
\langle f\rangle=\frac{\int_0^h Mf\,dz}{\int_0^h M\,dz},\qquad z_M=\langle z\rangle .
\end{equation}
The height $z_M$ is the neutral plane for bending. The force balance gives $\varepsilon_0=\langle e\rangle-\kappa z_M$. Inserting this in the moment balance gives
\begin{equation}
0=\langle z(\varepsilon_0+\kappa z-e)\rangle
=z_M\langle e\rangle+\kappa\left(\langle z^2\rangle-z_M^2\right)-\langle ze\rangle .
\end{equation}
Since $\langle(z-z_M)^2\rangle=\langle z^2\rangle-z_M^2$ and $\langle(z-z_M)e\rangle=\langle ze\rangle-z_M\langle e\rangle$,
\begin{equation}
\kappa=\frac{\langle(z-z_M)e\rangle}{\langle(z-z_M)^2\rangle}
=\frac1D\int_0^hM(z-z_M)e\,dz,
\label{eq:kappa}
\end{equation}
where $D=\int_0^hM(z-z_M)^2dz>0$. This is the slope of the straight line fitted to the misfit by least squares with weight $M$, as equation (\ref{eq:energy}) already suggests.

Now insert $e(z)=e(0)+\int_0^ze'(s)\,ds$. The constant drops out because $\int_0^hM(z-z_M)\,dz=0$. A slope at $s$ affects the layers with $z>s$, so exchanging the order of integration gives equation (\ref{eq:super}) with
\begin{equation}
K(s)=\frac1D\int_s^hM(t)(t-z_M)\,dt .
\label{eq:kernel}
\end{equation}
At $s=h$ the integral is empty, and at $s=0$ it vanishes by the definition of $z_M$. Between the faces,
\begin{equation}
K'(s)=-\frac{M(s)(s-z_M)}{D}.
\end{equation}
Because $M>0$, $K$ rises from zero up to the neutral plane and then falls back to zero. It is positive everywhere inside the plate.

That settles the sign. If $e$ is nondecreasing and not constant, equation (\ref{eq:super}) adds contributions none of which is negative and at least some of which are positive. Hence $\kappa>0$ for every positive modulus profile. If $e$ is nonincreasing and not constant, $\kappa<0$. The plate is convex on the side that wants to be wider.

The mechanical reason is visible in one step. All material above $s$ wants to widen relative to all material below. The stiffness-weighted centre of the upper part lies above that of the whole plate, however the stiffness is distributed, so the widening acts with a lever arm of fixed sign. A stiffer layer can move the neutral plane and change the length of the arm, but it cannot put the upper part below the centre of a plate that contains it.

Equation (\ref{eq:norm}) also limits the size. If $e'$ lies between $g_{\min}$ and $g_{\max}$, then $g_{\min}\le\kappa\le g_{\max}$.

\section{Two limits}

For uniform $M$, $z_M=h/2$ and $D=Mh^3/12$. The integral of $t-h/2$ from $s$ to $h$ is $s(h-s)/2$, so
\begin{equation}
K(s)=\frac{6s(h-s)}{h^3}.
\end{equation}
A step at mid-height is the most effective, with $hK=3/2$. Steps near either face bend the plate weakly because one of the two parts is thin.

The second limit is a thin film of thickness $h_f$ and modulus $M_f$ on a uniform substrate of thickness $h_s$ and modulus $M_s$. Let the film's misfit exceed the substrate's by $\delta$, and let $h_f\ll h_s$ and $M_fh_f\ll M_sh_s$. To leading order the neutral plane stays at $h_s/2$, the integral in equation (\ref{eq:kernel}) is $M_fh_fh_s/2$, and $D=M_sh_s^3/12$. Hence
\begin{equation}
\kappa\simeq\frac{6M_fh_f\,\delta}{M_sh_s^2},
\end{equation}
which is Stoney's formula. Softening the film sends $\kappa$ towards zero from one side and does not reverse it.

\section{Why monotonicity is needed}

A second form of the result compares layers in pairs. Let primes mark quantities at a second height $z'$. Expanding the product gives
\begin{equation}
\iint MM'(z-z')(e-e')\,dz\,dz'
=2\left(\int_0^hM\,dz\right)^2\left[\langle ze\rangle-z_M\langle e\rangle\right],
\end{equation}
and replacing $e$ by $z$ gives the corresponding denominator. Therefore
\begin{equation}
\kappa=\frac{\iint MM'(z-z')(e-e')\,dz\,dz'}
{\iint MM'(z-z')^2\,dz\,dz'} .
\end{equation}
For a nondecreasing misfit, $z-z'$ and $e-e'$ never have opposite signs. If instead a continuous $e$ falls between two heights, put nearly all the stiffness into thin layers there. The curvature then approaches the negative slope of the line joining those two points. A guarantee for every $M>0$ thus requires monotonicity.

Take $e=\Delta[x+0.3\sin(2\pi x)]$ with $x=z/h$ and $\Delta>0$. It rises overall but falls around the middle. For uniform $M$, $\int_0^1x\sin(2\pi x)\,dx=-1/(2\pi)$, so
\begin{equation}
\frac{\kappa h}{\Delta}=12\left[\frac1{12}-\frac{0.3}{2\pi}\right]=0.427 .
\end{equation}
Make the core $0.3<x<0.7$ twenty times as stiff as the rest. Numerical integration of equation (\ref{eq:kappa}) then gives $\kappa h/\Delta=-0.14$. With the misfit held fixed, the modulus alone has reversed the bending. In the limit of two stiff layers at $x=0.35$ and $0.65$, the result is the secant slope $1-2\sin(0.7\pi)=-0.618$.

Unequal misfits $e_x$ and $e_y$ need separate treatment. The energy density shows that the mean curvature $(\kappa_x+\kappa_y)/2$ still follows the mean misfit with weight $M$, so its sign is fixed if that mean is monotonic. The difference of the curvatures follows $e_x-e_y$ with weight $G$. If $\nu$ is uniform, $G$ is proportional to $M$, so each curvature follows its own misfit with weight $M$ and obeys the same sign rule. If $\nu$ varies with height, one of the curvatures can be negative even when both misfits rise.

\section{A released silicon carbide disc}

Consider a polycrystalline SiC disc, $h=1000$ nm thick and $R=20\ \mu$m in radius, held by a slender central post whose constraint is neglected. Let
\begin{equation}
M=(300+180x)\ \mathrm{GPa},\qquad e=0.001\,x^2,\qquad \nu=0.17 .
\end{equation}
The mean modulus is $300+180/2=390$ GPa. The weighted averages are
\begin{align}
\langle x\rangle&=\frac{300/2+180/3}{390}=0.53846,\\
\langle x^2\rangle&=\frac{300/3+180/4}{390}=0.37179,\\
\langle x^3\rangle-\langle x\rangle\langle x^2\rangle
&=\frac{300/4+180/5}{390}-0.53846\times0.37179=0.08442,\\
\langle x^2\rangle-\langle x\rangle^2&=0.08185 .
\end{align}
The ratio of the last two is $\kappa h/\Delta=1.031$, so
\begin{equation}
\kappa=1031\ \mathrm{m^{-1}}=1.03\times10^{-7}\ \text{\AA}^{-1}.
\end{equation}
The drop from centre to edge is $\kappa R^2/2=206$ nm, about a fifth of the thickness.

Turning the modulus profile upside down, with the misfit held fixed, changes the curvature to $969\ \mathrm{m^{-1}}$. The sum of the two values is $2000\ \mathrm{m^{-1}}$ for a reason. Here $e'=2\Delta s/h^2$, so $\kappa$ is $2\Delta/h^2$ times the $K$-weighted mean height. Reversing $M$ replaces $K(s)$ by $K(h-s)$, so the two mean heights add to $h$ and the curvatures to $2\Delta/h$.

As a sample of how the modulus moves the answer, 1500 random profiles were applied to the same misfit. Each had twelve equal layers, with moduli drawn uniformly in the logarithm over four decades. Solving equation (\ref{eq:balance}) gave curvatures from 408 to $1509\ \mathrm{m^{-1}}$ in this sample; the end points change from one sample to the next and are not the limits of the family. Setting each layer at one end or the other of the four-decade range reaches 209 and $1791\ \mathrm{m^{-1}}$. All these values lie inside the slope bounds of 0 and $2000\ \mathrm{m^{-1}}$.

The stress does not share this simple sign rule. It is $-0.055$ GPa at the bottom, $+0.032$ GPa at the neutral plane and $-0.073$ GPa at the top, with tension positive. Both faces are compressed because a straight line fitted to this upward-curving misfit lies below it at the ends. Stress records what the line cannot fit; curvature records the slope of the line.

Bending removes most of the stored energy. With $\kappa=0$ and $\varepsilon_0=\langle e\rangle$, equation (\ref{eq:energy}) gives 0.225 eV/nm$^2$. The bent plate keeps 0.013 eV/nm$^2$. The difference, 0.212 eV/nm$^2$, is $D\kappa^2$, the part of the squared misfit explained by the fitted slope.

\section{Where small deflection ends}

A dome cannot be made from a flat sheet without stretching, and the linear theory omits this cost. Let $\kappa_0$ be the linear curvature and suppose first that the true curvature $\kappa$ is uniform, so $w=-\kappa r^2/2$. Measured at the neutral plane and relative to $\langle e\rangle$, the strains are $\varepsilon_r=u'+\kappa^2r^2/2$ and $\varepsilon_\theta=u/r$, hence
\begin{equation}
(r\varepsilon_\theta)'-\varepsilon_r=-\frac{\kappa^2r^2}{2}.
\label{eq:compat}
\end{equation}
For uniform $\nu$, stretching and bending decouple at this plane. Let $A=\int_0^hE\,dz$. The forces per length $N_r=c(R^2-r^2)$ and $N_\theta=(rN_r)'=c(R^2-3r^2)$ satisfy equilibrium and leave the edge free. Using $A\varepsilon_r=N_r-\nu N_\theta$ and $A\varepsilon_\theta=N_\theta-\nu N_r$, the left side of equation (\ref{eq:compat}) is $-8cr^2/A$, so $c=A\kappa^2/16$.

The stretching energy is the area integral of $[(N_r+N_\theta)^2-2(1+\nu)N_rN_\theta]/(2A)$. The last term integrates to zero because $rN_rN_\theta=\frac12[(rN_r)^2]'$, and $rN_r$ vanishes at both limits. What remains is
\begin{equation}
U_s=\frac{1}{2A}\int_0^R4c^2(R^2-2r^2)^2\,2\pi r\,dr
=\frac{2\pi c^2R^6}{3A}=\frac{\pi A\kappa^4R^6}{384}.
\end{equation}
Adding the bending energy $\pi R^2D(\kappa-\kappa_0)^2$ and setting the derivative to zero gives
\begin{equation}
\kappa_0=\kappa\left[1+\frac{A\kappa^2R^4}{192D}\right].
\end{equation}
The bracket is positive, so within this uniform-dome model stretching weakens the curvature without reversing it. For the SiC disc the reduction is 0.88\%. Minimising the axisymmetric large-deflection energy numerically, with $r^2$, $r^4$ and $r^6$ terms in $w$ and odd powers up to $r^{11}$ in $u$, lowers the edge drop by 1.3\% relative to linear theory. While small, the correction grows as $R^4$ at fixed profiles, so wide thin plates leave the linear regime first. Both estimates assume an axisymmetric dome. A sufficiently wide plate can lower its energy by bending more in one direction than in the other, so they should not be extended to large $R$.

\section{The model beside a real film}

The general size of the modulus, the thickness and the radius are rough values for released SiC microstructures. The shapes of the modulus and misfit profiles are assumed, and so is the misfit rise of 0.001, with which $\kappa$ scales. Thermal expansion that varies through the thickness would change the misfit profile with temperature. If the expansion coefficient rises linearly by an assumed $10^{-7}\ \mathrm{K^{-1}}$ from bottom to top, heating by 300 K adds $3\times10^{-5}$ to the misfit rise and 2.9\% to the curvature. Three other neglected effects are smaller here. An axisymmetric finite-element solution of the disc changes the edge drop, measured at mid-height, by less than 0.01\%. For a density of 3200 kg/m$^3$, the strip estimate $\rho g_0hR^4/(8D)$, with $g_0$ the gravitational acceleration, gives a sag near $2\times10^{-5}$ nm. The peak elastic strain is $1.8\times10^{-4}$; if the modulus changes by five times the strain, an assumed coefficient, it shifts by 0.09\%. A broad anchor is a different matter: it applies forces and moments that the free-plate balances exclude, and neither the number nor the sign theorem should be carried over to it without a new calculation.
